# Minimizing Feynman's Polaron Free Energy with Stable Imaginary-Time Quadrature: a numerical check

```python
"""Feynman's two-parameter bound on the free energy of a Froehlich polaron.

Result under test (units hbar = band mass = LO frequency = 1):
  F(v,w) = (3/beta)[ln(sinh(beta v/2)/sinh(beta w/2)) - ln(v/w)]
           - (3/4)(v^2-w^2)/v [coth(beta v/2) - 2/(beta v)]
           - alpha/sqrt(pi) * integral_0^{beta/2} D(u)/s(u) du
minimized over v > w > 0.  At zero temperature the minimum tends to
  -alpha - alpha^2/81                     for small alpha,
  -alpha^2/(3 pi) - 3 ln 2 - 3/4          for large alpha.
alpha: coupling; beta: LO energy / kT; u: imaginary time; D: phonon kernel;
s^2: variance of one component of the electron displacement in time u.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, root
from scipy.special import iv

INF = float("inf")


def phonon_kernel(u, beta):
    return (np.exp(-u) + np.exp(-(beta - u))) / (-np.expm1(-beta))


def time_grid(beta, order=20, levels=11):
    """Dyadic Gauss panels in x = sqrt(u); returns u and weights."""
    top = np.sqrt(min(beta / 2, 40.0))
    edges = top * np.concatenate(([0.0], 2.0 ** np.arange(-levels, 1)))
    node, weight = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges)[:, None] / 2
    x = (edges[:-1, None] + half * (1 + node)).ravel()
    return x**2, 2 * x * (half * weight).ravel()


def decay_rate(t, v):
    """t/(exp(t v)-1), safe for large or infinite t."""
    x = np.minimum(t * v, 700.0)
    return x / v / np.expm1(x)


def bounded_part(u, v, beta):
    return -np.expm1(-v * u) * np.expm1(-v * (beta - u)) / np.expm1(-beta * v)


def variance(u, v, w, beta):
    r = (w / v) ** 2
    return r * u * (1 - u / beta) + (1 - r) * bounded_part(u, v, beta) / v


def coth_part(v, beta):
    e = np.exp(-beta * v)
    return (1 + e) / (1 - e) - 2 / (beta * v)


def trial_terms(v, w, beta):
    """Trial free energy and mean memory action per unit time."""
    f0 = 1.5 * (v - w) + 3 / beta * (
        np.log(np.expm1(-beta * v) / np.expm1(-beta * w)) - np.log(v / w))
    return f0, 0.75 * (v * v - w * w) / v * coth_part(v, beta)


def coupling_term(v, w, alpha, beta, grid):
    u, weight = grid
    s2 = variance(u, v, w, beta)
    return -alpha / np.sqrt(np.pi) * np.sum(
        weight * phonon_kernel(u, beta) / np.sqrt(s2))


def free_energy(v, w, alpha, beta, grid):
    f0, memory = trial_terms(v, w, beta)
    return f0 - memory + coupling_term(v, w, alpha, beta, grid)


def gradient(v, w, alpha, beta, grid):
    u, weight = grid
    r = (w / v) ** 2
    hv, hw = coth_part(v, beta), coth_part(w, beta)
    slope = (2 / (beta * v * v)
             + 2 * decay_rate(beta, v) / np.expm1(-beta * v))
    gv = 1.5 * hv - 0.75 * ((1 + r) * hv + v * (1 - r) * slope)
    gw = -1.5 * hw + 1.5 * w / v * hv
    q = bounded_part(u, v, beta)
    dq = q * (decay_rate(u, v) + decay_rate(beta - u, v)
              - decay_rate(beta, v))
    gap = u * (1 - u / beta) - q / v
    ds_w = 2 * w / v**2 * gap
    ds_v = -2 * w**2 / v**3 * gap + (1 - r) * (dq / v - q / v**2)
    factor = (alpha / (2 * np.sqrt(np.pi)) * weight
              * phonon_kernel(u, beta) * variance(u, v, w, beta) ** -1.5)
    return gv + np.sum(factor * ds_v), gw + np.sum(factor * ds_w)


def optimum(alpha, beta=INF):
    """Minimize over ln w and ln(v-w); energies scaled by alpha^2."""
    grid = time_grid(beta)

    def value(p):
        w = np.exp(p[0])
        return free_energy(w + np.exp(p[1]), w, alpha, beta, grid) / alpha**2

    def slope(p):
        w, d = np.exp(p[0]), np.exp(p[1])
        gv, gw = gradient(w + d, w, alpha, beta, grid)
        return np.array([w * (gv + gw), d * gv]) / alpha**2

    start = np.log([1 + 2 / (1 + alpha**2 / 40),
                    2 * alpha / 9 + 4 * alpha**2 / (9 * np.pi)])
    p = minimize(value, start, jac=slope, method="BFGS",
                 options={"gtol": 1e-7}).x
    polished = root(slope, p, tol=1e-12).x
    if np.max(np.abs(slope(polished))) < np.max(np.abs(slope(p))):
        p = polished
    assert np.max(np.abs(slope(p))) < 1e-8
    w = np.exp(p[0])
    v = w + np.exp(p[1])
    best = free_energy(v, w, alpha, beta, grid)
    assert best < coupling_term(w, w, alpha, beta, grid)
    return v, w, best


# ---- rough inputs for an electron in rutile TiO2
eps_fast, eps_static, lo_ev, mass = 7.0, 120.0, 0.100, 0.8
edge_a, edge_c = 0.46e-9, 0.30e-9
kb_ev = sc.k / sc.e
rydberg_ev = sc.value("Rydberg constant times hc in eV")


def alpha_of(m, lo):
    return (1 / eps_fast - 1 / eps_static) * np.sqrt(rydberg_ev * m / lo)


alpha = alpha_of(mass, lo_ev)
beta = lo_ev / (kb_ev * 300)
length = sc.hbar / np.sqrt(mass * sc.m_e * lo_ev * sc.e)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * (1 / eps_fast - 1 / eps_static)
# static phonon-mediated attraction must equal the screened Coulomb difference
assert abs(np.sqrt(2) * alpha * lo_ev * length / coulomb - 1) < 1e-7

# ---- phonon kernel from traces over oscillator states
levels = np.arange(60)
position = np.diag(np.sqrt(levels[1:]), 1)
position = position + position.T
for u in (0.0, 0.4, 1.7):
    trace = np.einsum("i,ij,j,ji->", np.exp(-(beta - u) * levels), position,
                      np.exp(-u * levels), position)
    trace /= np.exp(-beta * levels).sum()
    assert abs(trace - phonon_kernel(u, beta)) < 1e-10

# ---- trial averages from a time-sliced path integral
vt, wt, slices = 4.0, 2.5, 4096
step = beta / slices
times = step * np.arange(slices)
memory_kernel = np.cosh(wt * (beta / 2 - times)) / np.sinh(wt * beta / 2)
spectrum = np.fft.fft(memory_kernel).real
strength = wt * (vt**2 - wt**2) / 4
angle = 2 * np.pi * np.arange(1, slices) / slices
kinetic = (2 - 2 * np.cos(angle)) / step
memory = 2 * strength * step**2 * (spectrum[0] - spectrum[1:])
sliced_f0 = 1.5 / beta * np.log1p(memory / kinetic).sum()
sliced_memory = 1.5 / beta * (memory / (kinetic + memory)).sum()
formula_f0, formula_memory = trial_terms(vt, wt, beta)
assert abs(sliced_f0 - formula_f0) < 1e-5
assert abs(sliced_memory - formula_memory) < 1e-5
for j in (40, 700, 2048):
    sliced = 2 / slices * np.sum((1 - np.cos(angle * j)) / (kinetic + memory))
    assert abs(sliced - variance(times[j], vt, wt, beta)) < 1e-5

# ---- Gaussian mean of 1/r
spread = 0.7
mean_inverse = quad(lambda r: 4 * np.pi * r * np.exp(-r * r / (2 * spread**2))
                    / (2 * np.pi * spread**2) ** 1.5, 0, 12)[0]
assert abs(mean_inverse - np.sqrt(2 / np.pi) / spread) < 1e-9

# ---- gradient against finite differences, finite and zero temperature
for b in (beta, INF):
    g = time_grid(b)
    h = 1e-5
    gv, gw = gradient(vt, wt, 2.0, b, g)
    fv = (free_energy(vt + h, wt, 2.0, b, g)
          - free_energy(vt - h, wt, 2.0, b, g)) / (2 * h)
    fw = (free_energy(vt, wt + h, 2.0, b, g)
          - free_energy(vt, wt - h, 2.0, b, g)) / (2 * h)
    assert abs(gv - fv) < 1e-8 and abs(gw - fw) < 1e-8

# ---- quadrature accuracy and stability
grid0 = time_grid(INF)
mapped_error = abs(-coupling_term(3.0, 3.0, 1.0, INF, grid0) - 1)
node, weight = np.polynomial.legendre.leggauss(len(grid0[0]))
plain_u = 20 * (1 + node)
plain = np.sum(20 * weight * np.exp(-plain_u) / np.sqrt(plain_u))
plain_error = abs(plain / np.sqrt(np.pi) - 1)
assert mapped_error < 1e-12 and plain_error > 1e-4
mp.mp.dps = 40
vs, ws = 900.0, 1.0
reference = mp.quad(
    lambda x: 2 * x * mp.exp(-x * x) / mp.sqrt(
        mp.mpf(ws) ** 2 / vs**2 * x * x
        + (mp.mpf(vs) ** 2 - ws**2) / mp.mpf(vs) ** 3
        * (-mp.expm1(-vs * x * x))),
    [0, 0.01, 0.03, 0.1, 0.3, 1, 3, 9]) / mp.sqrt(mp.pi)
stiff_error = abs(float(-coupling_term(vs, ws, 1.0, INF, grid0)
                        / reference - 1))
assert stiff_error < 1e-11
tiny = 1e-10
true_q = (mp.cosh(mp.mpf(beta) * vt / 2)
          - mp.cosh(vt * (mp.mpf(beta) / 2 - mp.mpf(tiny)))
          ) / mp.sinh(mp.mpf(beta) * vt / 2)
naive_q = (np.cosh(beta * vt / 2) - np.cosh(vt * (beta / 2 - tiny))
           ) / np.sinh(beta * vt / 2)
naive_error = abs(float(naive_q / true_q - 1))
stable_error = abs(float(bounded_part(tiny, vt, beta) / true_q - 1))
assert stable_error < 1e-14 < 1e-10 < naive_error
with np.errstate(all="ignore"):
    overflow = (np.cosh(800.0) - np.cosh(796.0)) / np.sinh(800.0)
assert not np.isfinite(overflow)
assert np.isfinite(bounded_part(1.0, 4.0, 400.0))

# ---- first order in alpha at finite temperature
first_order = -alpha / 2 * np.sqrt(np.pi * beta) * iv(0, beta / 2) / np.sinh(
    beta / 2)
assert abs(coupling_term(3.0, 3.0, alpha, beta, time_grid(beta))
           - first_order) < 1e-11

# ---- optimum against a derivative-free search on the textbook form
v300, w300, f300 = optimum(alpha, beta)


def textbook(p):
    v, w = p
    if not v > w > 0.05:
        return 1e3

    def integrand(x):
        u = x * x
        s2 = (w / v) ** 2 * u * (1 - u / beta) + (v * v - w * w) / v**3 * (
            np.cosh(beta * v / 2) - np.cosh(v * (beta / 2 - u))
        ) / np.sinh(beta * v / 2)
        return 2 * x * np.cosh(beta / 2 - u) / np.sinh(beta / 2) / np.sqrt(s2)

    integral = quad(integrand, 0, np.sqrt(beta / 2), epsabs=1e-11)[0]
    return (3 / beta * (np.log(np.sinh(beta * v / 2) / np.sinh(beta * w / 2))
                        - np.log(v / w))
            - 0.75 * (v * v - w * w) / v
            * (1 / np.tanh(beta * v / 2) - 2 / (beta * v))
            - alpha / np.sqrt(np.pi) * integral)


search = minimize(textbook, [5.0, 3.0], method="Nelder-Mead",
                  options={"xatol": 1e-5, "fatol": 1e-11, "maxiter": 600})
assert abs(search.fun - f300) < 1e-8

# ---- weak coupling: extrapolate to alpha = 0
weak = {a: optimum(a) for a in (0.02, 0.04)}
second = {a: -(weak[a][2] + a) / a**2 for a in weak}
weak_coefficient = 2 * second[0.02] - second[0.04]
weak_w = 2 * weak[0.02][1] - weak[0.04][1]
ratio = {a: (weak[a][0] - weak[a][1]) / a for a in weak}
weak_slope = 2 * ratio[0.02] - ratio[0.04]
assert abs(weak_coefficient - 1 / 81) < 1e-6
assert abs(weak_w - 3) < 2e-3 and abs(weak_slope - 2 / 9) < 1e-3


def fourth_order(points):
    """Coefficient of -alpha^2 from Rayleigh-Schroedinger theory."""
    x, g = np.polynomial.legendre.leggauss(points)
    theta, g = np.pi / 4 * (1 + x), np.pi / 4 * g
    k = np.sqrt(2) * np.tan(theta)
    d = 1 + k * k / 2
    kk, qq = k[:, None], k[None, :]
    angular = np.log((4 + (kk + qq) ** 2) / (4 + (kk - qq) ** 2)) / (
        2 * kk * qq)
    measure = np.sqrt(2) * g * d
    vertex = 1 / d[:, None] ** 2 + 1 / (d[:, None] * d[None, :])
    return 2 / np.pi**2 * measure @ (angular * vertex) @ measure - 0.5


true_second = fourth_order(400)
assert abs(true_second - fourth_order(200)) < 1e-4
assert true_second > 1 / 81

# ---- strong coupling: extrapolate in 1/alpha^2
strong = {a: optimum(a) for a in (40.0, 80.0)}


def to_infinity(f):
    return (4 * f(80.0) - f(40.0)) / 3


strong_constant = to_infinity(lambda a: strong[a][2] + a * a / (3 * np.pi))
strong_shift = to_infinity(lambda a: strong[a][0] - 4 * a * a / (9 * np.pi))
strong_w = to_infinity(lambda a: strong[a][1])
expected_constant = -3 * np.log(2) - 0.75
assert abs(strong_constant - expected_constant) < 1e-3
assert abs(strong_shift + 4 * np.log(2) - 1) < 1e-2
assert abs(strong_w - 1) < 5e-3

# ---- Pekar functional on a radial grid, energy in units of alpha^2
h = 0.01
r = h * np.arange(1, 2501)
density = (r * np.exp(-r)) ** 2
density /= density.sum()
for _ in range(80):
    potential = -np.sqrt(2) * (np.cumsum(density) / r + (density / r).sum()
                               - np.cumsum(density / r))
    level, state = eigh_tridiagonal(1 / h**2 + potential,
                                    np.full(len(r) - 1, -0.5 / h**2),
                                    select="i", select_range=(0, 0))
    density = 0.5 * density + 0.5 * state[:, 0] ** 2
pekar = level[0] - 0.5 * np.sum(density * potential)
assert abs(level[0] / pekar - 3) < 2e-3
assert -pekar > 1 / (3 * np.pi)

# ---- zero-temperature limit of the finite-temperature code
v0, w0, e0 = optimum(alpha)
assert abs(optimum(alpha, 1e6)[2] - e0) < 1e-5


# ---- trial radius from the normal mode of electron and partner
def radius(v, w, b):
    return np.sqrt(1.5 * v / (v * v - w * w) / np.tanh(b * v / 2))


partner = (v300 / w300) ** 2 - 1
spring = partner * w300**2
freq2, modes = np.linalg.eigh(
    np.array([[spring, -spring / np.sqrt(partner)],
              [-spring / np.sqrt(partner), spring / partner]]))
relative = modes[0, 1] - modes[1, 1] / np.sqrt(partner)
omega = np.sqrt(freq2[1])
mode_radius = np.sqrt(3 * relative**2 / (2 * omega * np.tanh(beta * omega / 2)))
assert abs(omega - v300) < 1e-9
assert abs(mode_radius - radius(v300, w300, beta)) < 1e-9
radius_m = radius(v300, w300, beta) * length

# ---- size of neglected effects
cell = edge_a**2 * edge_c
cutoff = (6 * np.pi**2 / cell) ** (1 / 3) * length


def shell(k):
    return np.sqrt(2) / np.pi / (1 + k * k / 2)


assert abs(quad(shell, 0, np.inf)[0] - 1) < 1e-9
missing = quad(shell, cutoff, np.inf)[0]
polarization = np.sqrt(2) * alpha * cutoff / np.pi * lo_ev
confinement = quad(lambda k: 3 * k**2 / cutoff**3 * k**2 / 2,
                   0, cutoff)[0] * lo_ev


def binding_mev(m, lo, temperature):
    return 1e3 * lo * optimum(alpha_of(m, lo), lo / (kb_ev * temperature))[2]


overlap = 3 / (4 * np.pi * radius_m**3) * 1e-6
band_density = 2 * (mass * sc.m_e * sc.k * 300
                    / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6

print("QUADRATURE (relative errors)")
print(f"nodes: {len(grid0[0])}")
print(f"mapped panels, v=w: {mapped_error:.1e}")
print(f"plain Gauss in u, same nodes: {plain_error:.1e}")
print(f"mapped panels, v=900, w=1: {stiff_error:.1e}")
print(f"cosh difference at u=1e-10: {naive_error:.1e}")
print(f"stable product at u=1e-10: {stable_error:.1e}")
print("ZERO TEMPERATURE (LO units): alpha v w E weak strong")
for a in (1.0, 3.0, 5.0, 7.0, 9.0, 15.0):
    v, w, e = optimum(a)
    print(f"{a:4.0f} {v:8.4f} {w:7.4f} {e:9.4f} {-a - a * a / 81:9.4f}"
          f" {-a * a / (3 * np.pi) + expected_constant:9.4f}")
print("WEAK LIMIT")
print(f"alpha^2 coefficient, extrapolated: {weak_coefficient:.7f}")
print(f"1/81: {1 / 81:.7f}")
print(f"fourth-order perturbation: {true_second:.4f}")
print(f"w limit: {weak_w:.4f}; (v-w)/alpha limit: {weak_slope:.4f}")
print("STRONG LIMIT")
print(f"constant, extrapolated: {strong_constant:.4f} LO units")
print(f"-3 ln2 - 3/4: {expected_constant:.4f} LO units")
print(f"w limit: {strong_w:.4f}; v shift: {strong_shift:.4f}")
print(f"1/(3 pi): {1 / (3 * np.pi):.5f}; Pekar: {-pekar:.5f}")
print("RUTILE TiO2, ROUGH INPUTS")
print(f"eps_inf {eps_fast:.0f}, eps_0 {eps_static:.0f}, mass {mass:.1f} m_e")
print(f"LO energy: {lo_ev * 1e3:.0f} meV")
print(f"cell edges: {edge_a * 1e9:.2f}, {edge_c * 1e9:.2f} nm")
print(f"alpha: {alpha:.4f}; length unit: {length * 1e9:.4f} nm")
print(f"T=0: v {v0:.4f}, w {w0:.4f}, E {e0:.5f} LO units")
print(f"T=0 energy: {e0 * lo_ev * 1e3:.1f} meV")
print(f"300 K: beta {beta:.4f}, v {v300:.4f}, w {w300:.4f}")
print(f"300 K free energy: {f300:.5f} LO units")
print(f"300 K free energy: {f300 * lo_ev * 1e3:.1f} meV")
print(f"300 K first order in alpha: {first_order:.5f} LO units")
print(f"300 K derivative-free search: {search.fun:.5f} LO units")
print(f"400 K free energy: {binding_mev(mass, lo_ev, 400):.1f} meV")
print(f"300 K trial radius: {radius_m * 1e9:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"coupling beyond lattice cutoff: {100 * missing:.1f} %")
print(f"300 K, mass 0.6 m_e: {binding_mev(0.6, lo_ev, 300):.1f} meV")
print(f"300 K, mass 1.2 m_e: {binding_mev(1.2, lo_ev, 300):.1f} meV")
print(f"300 K, LO energy 50 meV: {binding_mev(mass, 0.05, 300):.1f} meV")
print(f"0.1 MV/cm across radius: {1e7 * radius_m * 1e3:.1f} meV")
print(f"1 MV/cm across radius: {1e8 * radius_m * 1e3:.0f} meV")
print(f"overlap density: {overlap:.1e} cm^-3")
print(f"band density of states, 300 K: {band_density:.1e} cm^-3")
print(f"one-cell polarization gain (point charge, upper limit): {polarization:.2f} eV")
print(f"one-cell kinetic cost: {confinement:.2f} eV")
print("finished without a failed check")
```

Running it gives:

```
QUADRATURE (relative errors)
nodes: 240
mapped panels, v=w: 1.1e-16
plain Gauss in u, same nodes: 1.3e-02
mapped panels, v=900, w=1: 3.6e-16
cosh difference at u=1e-10: 4.5e-07
stable product at u=1e-10: 4.7e-17
ZERO TEMPERATURE (LO units): alpha v w E weak strong
   1   3.1096  2.8707   -1.0130   -1.0123   -2.9355
   3   3.4213  2.5603   -3.1333   -3.1111   -3.7844
   5   4.0343  2.1400   -5.4401   -5.3086   -5.4820
   7   5.8099  1.6037   -8.1127   -7.6049   -8.0285
   9   9.8502  1.2823  -11.4858  -10.0000  -11.4238
  15  30.0822  1.0763  -26.7249  -17.7778  -26.7027
WEAK LIMIT
alpha^2 coefficient, extrapolated: 0.0123456
1/81: 0.0123457
fourth-order perturbation: 0.0159
w limit: 3.0000; (v-w)/alpha limit: 0.2222
STRONG LIMIT
constant, extrapolated: -2.8294 LO units
-3 ln2 - 3/4: -2.8294 LO units
w limit: 1.0000; v shift: -1.7726
1/(3 pi): 0.10610; Pekar: 0.10851
RUTILE TiO2, ROUGH INPUTS
eps_inf 7, eps_0 120, mass 0.8 m_e
LO energy: 100 meV
cell edges: 0.46, 0.30 nm
alpha: 1.4035; length unit: 0.9760 nm
T=0: v 3.1606, w 2.8143, E -1.42975 LO units
T=0 energy: -143.0 meV
300 K: beta 3.8682, v 3.0145, w 2.4984
300 K free energy: -1.61149 LO units
300 K free energy: -161.1 meV
300 K first order in alpha: -1.57319 LO units
300 K derivative-free search: -1.61149 LO units
400 K free energy: -172.2 meV
300 K trial radius: 1.23 nm
NEGLECTED EFFECTS
coupling beyond lattice cutoff: 9.4 %
300 K, mass 0.6 m_e: -139.1 meV
300 K, mass 1.2 m_e: -198.6 meV
300 K, LO energy 50 meV: -140.1 meV
0.1 MV/cm across radius: 12.3 meV
1 MV/cm across radius: 123 meV
overlap density: 1.3e+20 cm^-3
band density of states, 300 K: 1.8e+19 cm^-3
one-cell polarization gain (point charge, upper limit): 0.60 eV
one-cell kinetic cost: 2.73 eV
finished without a failed check
```
